\section*{Oxygen demand of ozone in burning off a ligand}

\subsection*{Premises and conventions}

A surface site M carries one ligand $\mathrm{L}=\mathrm{C}_a\mathrm{H}_b\mathrm{N}_c\mathrm{O}_d$. The indexes count the atoms of the ligand alone, and M stands for the metal atom with everything else bound to it.

\begin{enumerate}
\item Conversion is complete: the site ends as M--OH, all carbon leaves as CO$_2$, all nitrogen as N$_2$, and the hydrogen not kept in M--OH leaves as H$_2$O.
\item Each O$_3$ that reacts delivers one O atom and leaves as O$_2$. This O$_2$ takes no further part.
\item No other reactant supplies or removes atoms.
\item The indexes are non-negative integers with $b\ge 1$, so that the ligand itself provides the hydrogen of M--OH.
\end{enumerate}

The oxygen demand $n$ is the number of O$_3$ molecules consumed per ligand. By premise 2 it is also the number of O atoms delivered.

\subsection*{Atom balance}

With unknown coefficients $x,y,z,n$ the premises give
\begin{equation}
\mathrm{M{-}C}_a\mathrm{H}_b\mathrm{N}_c\mathrm{O}_d + n\,\mathrm{O_3}
\rightarrow \mathrm{M{-}OH} + x\,\mathrm{CO_2} + y\,\mathrm{H_2O} + z\,\mathrm{N_2} + n\,\mathrm{O_2}.
\label{eq:reaction}
\end{equation}
M is balanced, one on each side. Conservation of C, H and N requires
\begin{equation}
a = x,\qquad b = 1+2y,\qquad c = 2z,
\label{eq:chn}
\end{equation}
hence
\begin{equation}
x=a,\qquad y=\frac{b-1}{2},\qquad z=\frac{c}{2}.
\label{eq:xyz}
\end{equation}
Conservation of O requires
\begin{equation}
d+3n = 1+2x+y+2n .
\label{eq:oxygen}
\end{equation}
Subtract $2n+d$ from both sides and insert \eqref{eq:xyz}:
\begin{equation}
\boxed{\,n = 1+2a+\frac{b-1}{2}-d = 2a+\frac{b+1}{2}-d\,}
\label{eq:demand}
\end{equation}

The terms have a direct reading: one O for the hydroxyl group, two for each CO$_2$, one for each H$_2$O, less the oxygen that the ligand brings along. The index $c$ drops out because N$_2$ contains no oxygen.

The solution is unique: \eqref{eq:chn} fixes $x,y,z$ one by one, and \eqref{eq:oxygen} then fixes $n$. Equation \eqref{eq:reaction} describes consumption of ozone if $n>0$. For $n=0$ no ozone is needed. For $n<0$ it would form ozone from O$_2$, so ligands with $n<0$ lie outside the premises.

If $b$ is even, $n$ is a half-integer, and the equation is written for two ligands. For $\mathrm{L}=\mathrm{NH_2}$, \eqref{eq:demand} gives $n=3/2$:
\begin{equation}
2\,\mathrm{M{-}NH_2}+3\,\mathrm{O_3}\rightarrow 2\,\mathrm{M{-}OH}+\mathrm{H_2O}+\mathrm{N_2}+3\,\mathrm{O_2}.
\end{equation}

\subsection*{Where the one-atom premise enters}

Drop premise 2 for a moment. Let $r$ molecules of O$_3$ be consumed and $q\ge 0$ molecules of O$_2$ be released per ligand. The balances \eqref{eq:chn} are unchanged, and that of oxygen becomes
\begin{equation}
d+3r = 1+2a+\frac{b-1}{2}+2q .
\end{equation}
With $n$ as the abbreviation defined by \eqref{eq:demand},
\begin{equation}
r=\frac{n+2q}{3}.
\label{eq:free}
\end{equation}
Atom conservation alone therefore leaves a one-parameter family of equations. Premise 2 sets $q=r$, which turns \eqref{eq:free} into $3r=n+2r$, so $r=n$. If all three atoms of each ozone molecule were used, $q=0$ and $r=n/3$.

\subsection*{Second route: electron count}

Assign formal oxidation numbers: $+1$ to H, $-2$ to O in the ligand and in the products, 0 to the atoms of O$_3$, O$_2$ and N$_2$. Count the ligand as L$^-$ and the hydroxyl group as OH$^-$, so that the oxidation number of M does not change. Let $S$ be the sum of the oxidation numbers of all C and N atoms. In the ligand
\begin{equation}
S_{\mathrm{i}}+b-2d=-1
\quad\Rightarrow\quad
S_{\mathrm{i}}=2d-b-1 .
\end{equation}
In the products each C has $+4$ and each N has 0, so $S_{\mathrm{f}}=4a$. The ligand gives up
\begin{equation}
S_{\mathrm{f}}-S_{\mathrm{i}}=4a+b+1-2d
\end{equation}
electrons. Each delivered O atom goes from 0 to $-2$ and takes up two. Equating electrons given and taken,
\begin{equation}
2n=4a+b+1-2d ,
\end{equation}
which is \eqref{eq:demand} multiplied by two.

\subsection*{Methyl groups left by trimethylaluminium}

Here M is a surface aluminium atom with its other bonds, and $\mathrm{L}=\mathrm{CH_3}$ has $a=1$, $b=3$, $c=d=0$. Then
\begin{equation}
n_{\mathrm{Me}}=1+2+\frac{3-1}{2}-0=4,
\end{equation}
\begin{equation}
\mathrm{Al{-}CH_3}+4\,\mathrm{O_3}\rightarrow \mathrm{Al{-}OH}+\mathrm{CO_2}+\mathrm{H_2O}+4\,\mathrm{O_2}.
\label{eq:methyl}
\end{equation}
Check of oxygen: 12 atoms on the left; $1+2+1+8=12$ on the right. An aluminium atom with two methyl groups needs eight O$_3$, since \eqref{eq:methyl} applies to each group in turn with the other counted in M.

\textbf{Intermediates.} Suppose that the group passes through methoxy and formate. Equation \eqref{eq:demand} gives the demand that remains at each stage:

\begin{center}
\begin{tabular}{lcccc}
\hline
Ligand & $a$ & $b$ & $d$ & remaining $n$\\
\hline
CH$_3$ & 1 & 3 & 0 & 4\\
OCH$_3$ & 1 & 3 & 1 & 3\\
OCHO & 1 & 1 & 2 & 1\\
OH & 0 & 1 & 1 & 0\\
\hline
\end{tabular}
\end{center}

The steps take up 1, 2 and 1 oxygen atoms, in total 4. The sum does not depend on the intermediates, because the overall balance contains the initial and final species alone.

\textbf{Condensation of hydroxyl groups.} A later step $2\,\mathrm{Al{-}OH}\rightarrow\mathrm{Al{-}O{-}Al}+\mathrm{H_2O}$ is balanced without ozone and leaves the demand unchanged.

\textbf{Water as a second reactant.} Complete conversion of carbon to CO$_2$ is essential to the value 4. Suppose instead that water from \eqref{eq:methyl} removes a fraction $f$ of the methyl groups by
\begin{equation}
\mathrm{Al{-}CH_3}+\mathrm{H_2O}\rightarrow\mathrm{Al{-}OH}+\mathrm{CH_4},
\label{eq:water}
\end{equation}
and that the methane leaves unburnt. Adding $(1-f)$ times \eqref{eq:methyl} and $f$ times \eqref{eq:water} gives, per methyl group,
\begin{equation}
\begin{aligned}
\mathrm{Al{-}CH_3}+4(1-f)\,\mathrm{O_3}\rightarrow{}&\mathrm{Al{-}OH}+(1-f)\,\mathrm{CO_2}+f\,\mathrm{CH_4}\\
&+(1-2f)\,\mathrm{H_2O}+4(1-f)\,\mathrm{O_2}.
\end{aligned}
\end{equation}
Without an external source of water, $1-2f\ge 0$, so $f\le 1/2$. The demand then lies between 2 and 4 O$_3$ per methyl group, and complete combustion is the case $f=0$.

\subsection*{Numerical illustration}

Model: one flat face of a wafer of diameter $D=$ 300 mm carries an assumed uniform methyl coverage $\sigma=$ 5 nm$^{-2}$ after the trimethylaluminium pulse and purge. All groups burn according to \eqref{eq:methyl}, and no ozone is lost in other ways. The ozone consumed per area and on the whole face is
\begin{equation}
n_{\mathrm{Me}}\,\sigma
\qquad\text{and}\qquad
N=n_{\mathrm{Me}}\,\sigma\,\frac{\pi D^2}{4}.
\end{equation}
The demand per area is 2.00 × 10¹⁵ cm$^{-2}$, and the face consumes $N=$ 1.41 × 10¹⁸ ozone molecules.

Let the ozone be an ideal gas at temperature $T=$ 500 K and partial pressure $P=$ 20 Pa. The gas volume that contains these $N$ molecules is
\begin{equation}
V=\frac{N k_{\mathrm{B}}T}{P}.
\end{equation}
This gives $V=$ 488 cm$^3$. Under the stated premises, the ozone content of this volume is the least supply that converts every methyl group on the face to a hydroxyl group, CO$_2$ and H$_2$O.